# Do Elemental Reference Energies Enter Chemical Potentials at Ternary Stability Vertices?: a numerical check

```python
"""
Result under test: at a ternary stability vertex fixed by the host and two
compounds, the absolute chemical potentials mu solve N mu = E, where the rows
of N are compositions and E holds compound total energies. They do not depend
on elemental energies while the vertex survives (mu_i <= E_i for each element).
At a vertex of host h, compound c and element A, d(mu)/d(E_A) = v/v_A,
with v = cross(h, c).
Independent road: mu_i is the numerical derivative, with respect to the number
of atoms i, of the lowest energy of any mixture of phases (linear program).
Component order: Sr, Ti, O. Energies in eV per formula unit or per atom.
The formation enthalpies are rough values in the regime of SrTiO3; elemental
energies are round choices, since the zero of total energy is arbitrary.
"""
from itertools import combinations, product
import numpy as np
from scipy.optimize import linprog
from scipy import constants as const

names = ["Sr", "Ti", "O2", "SrTiO3", "SrO", "TiO2", "Ti2O3", "TiO"]
comp = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 3],
                 [1, 0, 1], [0, 1, 2], [0, 2, 3], [0, 1, 1]], float)
heat = np.array([0, 0, 0, -17.0, -6.1, -9.8, -16.0, -5.6])
ref = np.array([-2.0, -8.0, -5.0])
energy = comp @ ref + heat
HOST = 3


def mixture_energy(atoms, comps, energies):
    """Lowest energy of a phase mixture with the given atom numbers."""
    res = linprog(energies, A_eq=comps.T, b_eq=atoms,
                  bounds=(0, None), method="highs")
    assert res.success
    return res.fun


def mu_from_mixture(corners, comps, energies, step=0.05):
    """Derivative of the mixture energy inside the triangle of the corners."""
    atoms = comps[list(corners)].sum(axis=0)
    mu = np.zeros(3)
    for i in range(3):
        d = np.zeros(3)
        d[i] = step
        mu[i] = (mixture_energy(atoms + d, comps, energies)
                 - mixture_energy(atoms - d, comps, energies)) / (2 * step)
    return mu


def find_vertices(comps, energies, host=HOST):
    """All allowed intersections of the host plane with two other planes."""
    found = {}
    others = [k for k in range(len(comps)) if k != host]
    for pair in combinations(others, 2):
        rows = [host, *pair]
        if abs(np.linalg.det(comps[rows])) < 1e-9:
            continue
        mu = np.linalg.solve(comps[rows], energies[rows])
        if np.all(comps @ mu <= energies + 1e-9):
            found[pair] = mu
    return found


def with_elements(shift):
    """Change elemental energies only; compound total energies stay fixed."""
    new = energy.copy()
    new[:3] += shift
    return new


def same(a, b, tol=1e-6):
    return np.allclose(a, b, rtol=0, atol=tol)


def triple(x):
    return " ".join(f"{y + 0.0:.3f}" for y in np.round(x, 6))


# Vertices from matrix solution against derivatives of the mixture energy
vertices = find_vertices(comp, energy)
compound_only = [p for p in vertices if min(p) > 2]
touching = [p for p in vertices if min(p) <= 2]
assert compound_only and touching
for pair, mu in vertices.items():
    assert same(mu, mu_from_mixture((HOST, *pair), comp, energy))

# Raise elemental energies; recompute everything through the mixture energy
delta_O = 0.4
raised = with_elements([0, 0, delta_O])
all_raised = with_elements([0.1, 0.2, delta_O])
for pair in compound_only:
    for changed in (raised, all_raised):
        assert same(mu_from_mixture((HOST, *pair), comp, changed),
                    vertices[pair])
for pair in touching:
    element, compound = pair
    v = np.cross(comp[HOST], comp[compound])
    predicted = vertices[pair] + delta_O * v / v[element]
    for changed in (raised, all_raised):
        assert same(mu_from_mixture((HOST, *pair), comp, changed), predicted)

# Survival of a compound vertex when elemental Ti is made more stable
poor = (4, 7)
margin_Ti = ref[1] - vertices[poor][1]
small, large = -0.2, -0.5
assert -small < margin_Ti < -large
low_small = with_elements([0, small, 0])
low_large = with_elements([0, large, 0])
assert same(mu_from_mixture((HOST, *poor), comp, low_small), vertices[poor])
cut = find_vertices(comp, low_large)
assert poor not in cut and (1, 4) in cut and (1, 7) in cut
assert not same(mu_from_mixture((HOST, *poor), comp, low_large),
                vertices[poor], 1e-2)
lower = with_elements([0, large - 0.1, 0])
slope_Ti = (mu_from_mixture((HOST, 1, 4), comp, lower)
            - mu_from_mixture((HOST, 1, 4), comp, low_large)) / (-0.1)
v = np.cross(comp[HOST], comp[4])
assert same(slope_Ti, v / v[1], 1e-5)
reaction = energy[HOST] + energy[1] - energy[4] - 2 * energy[7]
assert same(comp[HOST] + comp[1], comp[4] + 2 * comp[7])
assert same(reaction, margin_Ti)

# If formation enthalpies are fixed, compound totals follow the elements
main = (5, 6)
shift = np.array([0.1, 0.2, delta_O])
rebuilt = comp @ (ref + shift) + heat
assert same(mu_from_mixture((HOST, *main), comp, rebuilt)
            - vertices[main], shift)

# Collinear phases: their three planes have no common point
line = [HOST, 4, 5]
assert np.linalg.matrix_rank(comp[line]) == 2
assert np.linalg.matrix_rank(np.column_stack([comp[line], energy[line]])) == 3

# A component that does not respond: host ABC, compound AC, element A
toy = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 1], [1, 0, 1]], float)
toy_energy = np.array([0, 0, 0, -3.0, -1.0])
toy_changed = toy_energy + np.array([0.1, 0, 0, 0, 0])
toy_slope = (mu_from_mixture((3, 4, 0), toy, toy_changed)
             - mu_from_mixture((3, 4, 0), toy, toy_energy)) / 0.1
assert same(toy_slope, [1, 0, -1], 1e-5)

# Two elements at one vertex: only the host and the elements compete
few_changed = energy[:4] + np.array([0.1, 0, 0, 0])
two_slope = (mu_from_mixture((3, 0, 1), comp[:4], few_changed)
             - mu_from_mixture((3, 0, 1), comp[:4], energy[:4])) / 0.1
assert same(two_slope, [1, 0, -comp[HOST, 0] / comp[HOST, 2]], 1e-5)

# Neutral oxygen vacancy: supercell energy difference is a round choice
T = 1000.0
kT = const.k * T / const.e
cell_difference = 11.0
rich = (2, 5)
mu_rich_new = mu_from_mixture((HOST, *rich), comp, raised)
mu_main_new = mu_from_mixture((HOST, *main), comp, raised)
vac_rich = cell_difference + vertices[rich][2]
vac_rich_new = cell_difference + mu_rich_new[2]
vac_main = cell_difference + vertices[main][2]
vac_main_new = cell_difference + mu_main_new[2]

# Ideal O2 gas at 1 atm: translation, rotation, vibration, spin triplet
mass_O = 15.999 * const.atomic_mass
bond, quantum = 1.21e-10, 0.196
wavelength = const.h / np.sqrt(2 * np.pi * 2 * mass_O * const.k * T)
B = const.hbar**2 / (mass_O * bond**2) / const.e
q_rot = kT / (2 * B)
q_vib = 1 / (1 - np.exp(-quantum / kT))
volume = const.k * T / const.atm
gas_O = 0.5 * (quantum / 2
               - kT * np.log(3 * volume / wavelength**3 * q_rot * q_vib))
J = np.arange(1, 600, 2)
assert np.isclose(np.sum((2*J + 1) * np.exp(-B*J*(J + 1)/kT)), q_rot, rtol=2e-3)
box = 1e-8
n = np.arange(1, 20000)
levels = const.h**2 * n**2 / (8 * 2 * mass_O * box**2)
assert np.isclose(np.exp(-levels/(const.k*T)).sum(), box/wavelength, rtol=2e-3)
assert np.isclose(np.exp(-np.arange(200)*quantum/kT).sum(), q_vib, rtol=1e-10)


def pressure_torr(mu_O, E_O):
    """O2 pressure at which half a gas molecule has potential mu_O."""
    return const.atm / const.torr * np.exp(2 * (mu_O - E_O - gas_O) / kT)


p_old = pressure_torr(vertices[main][2], ref[2])
p_new = pressure_torr(vertices[main][2], ref[2] + delta_O)

# Solid vibrations: one oscillator energy for each phase, in eV
rows = [HOST, *main]
modes = np.array([0.050, 0.050, 0.045])
free_atom = 3 * kT * np.log(2 * np.sinh(modes / (2 * kT)))
ladder = np.arange(3000)[:, None] + 0.5
assert same(free_atom, -3*kT*np.log(np.exp(-ladder*modes/kT).sum(axis=0)))
with_vibration = energy.copy()
with_vibration[rows] += comp[rows].sum(axis=1) * free_atom
vibration_shift = (np.linalg.solve(comp[rows], with_vibration[rows])
                   - vertices[main])

# Amplification of independent compound errors, checked over all signs
error = 0.1
sensitivity = np.linalg.inv(comp[rows])
worst = error * np.abs(sensitivity).sum(axis=1)
trials = []
for signs in product([-1, 1], repeat=3):
    disturbed = energy.copy()
    disturbed[rows] += error * np.array(signs)
    trials.append(np.abs(mu_from_mixture((HOST, *main), comp, disturbed)
                         - vertices[main]))
assert same(np.max(trials, axis=0), worst)

# An omitted compound, Ti3O5, placed below its threshold enthalpy
extra = np.array([0, 3, 5.0])
threshold = extra @ (vertices[main] - ref)
depth = 0.2
comp_more = np.vstack([comp, extra])
energy_more = np.append(energy, extra @ ref + threshold - depth)
more = find_vertices(comp_more, energy_more)
new_pairs = [p for p in more if 8 in p]
assert main not in more and set(new_pairs) == {(5, 8), (6, 8)}
for pair in new_pairs:
    assert same(more[pair], mu_from_mixture((HOST, *pair), comp_more,
                                          energy_more))
    assert same(more[pair], mu_from_mixture((HOST, *pair), comp_more,
                energy_more + np.r_[shift, np.zeros(6)]))

print("Order of triples: Sr Ti O")
print("Elemental energies (eV/atom):", triple(ref))
for k in range(3, len(names)):
    print(f"{names[k]}: formation {heat[k]:.1f} eV, total {energy[k]:.1f} eV")
print("Vertices of SrTiO3: absolute mu | mu minus element (eV)")
for pair, mu in vertices.items():
    label = "+".join(names[k] for k in pair)
    print(f"{label}: {triple(mu)} | {triple(mu - ref)}")
print(f"Rise of O elemental energy: {delta_O:.2f} eV/atom")
print("Changes of absolute mu after this rise (eV):")
for pair, mu in vertices.items():
    label = "+".join(names[k] for k in pair)
    change = mu_from_mixture((HOST, *pair), comp, raised) - mu
    print(f"{label}: {triple(change)}")
print("TiO2+Ti2O3: new mu minus element (eV):",
      triple(mu_main_new - ref - [0, 0, delta_O]))
hartree = const.physical_constants["Hartree energy in eV"][0]
print("TiO2+Ti2O3: absolute mu (hartree):",
      " ".join(f"{x:.5f}" for x in vertices[main] / hartree))
print("Fixed formation enthalpies, element shifts (eV):", triple(shift))
print("Resulting shifts at TiO2+Ti2O3 (eV):", triple(
    mu_from_mixture((HOST, *main), comp, rebuilt) - vertices[main]))
gap = energy[HOST] - energy[4] - energy[5]
print(f"SrO + TiO2 -> SrTiO3 energy: {gap:.2f} eV")
print(f"SrO+TiO vertex: Ti survival margin {margin_Ti:.2f} eV")
print(f"Ti shifts tested: {small:.1f} (survives), {large:.1f} eV (cut off)")
for pair in ((1, 4), (1, 7)):
    label = "+".join(names[k] for k in pair)
    print(f"New vertex {label}, mu (eV): {triple(cut[pair])}")
print("Slope of mu with Ti energy at Ti+SrO:", triple(slope_Ti))
print(f"Vacancy supercell difference: {cell_difference:.1f} eV")
print(f"Vacancy energy, O2+TiO2: {vac_rich:.2f} -> {vac_rich_new:.2f} eV")
print(f"Vacancy energy, TiO2+Ti2O3: {vac_main:.2f} -> {vac_main_new:.2f} eV")
print(f"Temperature: {T:.0f} K, kT = {kT:.5f} eV")
print(f"Vacancy density factor at O2+TiO2: {np.exp(-delta_O/kT):.2e}")
print(f"O2 inputs: bond {bond*1e9:.3f} nm, vibration {quantum:.3f} eV")
print(f"Thermal O potential at 1 atm: {gas_O:.3f} eV/atom")
print(f"O2 pressure at TiO2+Ti2O3: {p_old:.2e} Torr")
print(f"The same after the rise of O energy: {p_new:.2e} Torr")
print("Oscillators SrTiO3 TiO2 Ti2O3 (meV):", triple(modes * 1000))
print("Vibrational shifts at TiO2+Ti2O3 (eV):", triple(vibration_shift))
print(f"Error of each compound energy: {error:.2f} eV")
print("Worst resulting errors of mu (eV):", triple(worst))
print(f"Ti3O5 threshold formation enthalpy: {threshold:.2f} eV")
print(f"Ti3O5 placed below threshold by: {depth:.2f} eV")
for pair in new_pairs:
    print(f"{names[pair[0]]}+Ti3O5: mu (eV) {triple(more[pair])}")
print("success")
```

Running it gives:

```
Order of triples: Sr Ti O
Elemental energies (eV/atom): -2.000 -8.000 -5.000
SrTiO3: formation -17.0 eV, total -42.0 eV
SrO: formation -6.1 eV, total -13.1 eV
TiO2: formation -9.8 eV, total -27.8 eV
Ti2O3: formation -16.0 eV, total -47.0 eV
TiO: formation -5.6 eV, total -18.6 eV
Vertices of SrTiO3: absolute mu | mu minus element (eV)
O2+SrO: -8.100 -18.900 -5.000 | -6.100 -10.900 0.000
O2+TiO2: -9.200 -17.800 -5.000 | -7.200 -9.800 0.000
SrO+TiO: -2.800 -8.300 -10.300 | -0.800 -0.300 -5.300
TiO2+Ti2O3: -5.600 -10.600 -8.600 | -3.600 -2.600 -3.600
Ti2O3+TiO: -3.800 -8.800 -9.800 | -1.800 -0.800 -4.800
Rise of O elemental energy: 0.40 eV/atom
Changes of absolute mu after this rise (eV):
O2+SrO: -0.400 -0.800 0.400
O2+TiO2: -0.400 -0.800 0.400
SrO+TiO: 0.000 0.000 0.000
TiO2+Ti2O3: 0.000 0.000 0.000
Ti2O3+TiO: 0.000 0.000 0.000
TiO2+Ti2O3: new mu minus element (eV): -3.600 -2.600 -4.000
TiO2+Ti2O3: absolute mu (hartree): -0.20580 -0.38954 -0.31604
Fixed formation enthalpies, element shifts (eV): 0.100 0.200 0.400
Resulting shifts at TiO2+Ti2O3 (eV): 0.100 0.200 0.400
SrO + TiO2 -> SrTiO3 energy: -1.10 eV
SrO+TiO vertex: Ti survival margin 0.30 eV
Ti shifts tested: -0.2 (survives), -0.5 eV (cut off)
New vertex Ti+SrO, mu (eV): -2.900 -8.500 -10.200
New vertex Ti+TiO, mu (eV): -3.200 -8.500 -10.100
Slope of mu with Ti energy at Ti+SrO: 0.500 1.000 -0.500
Vacancy supercell difference: 11.0 eV
Vacancy energy, O2+TiO2: 6.00 -> 6.40 eV
Vacancy energy, TiO2+Ti2O3: 2.40 -> 2.40 eV
Temperature: 1000 K, kT = 0.08617 eV
Vacancy density factor at O2+TiO2: 9.64e-03
O2 inputs: bond 0.121 nm, vibration 0.196 eV
Thermal O potential at 1 atm: -1.050 eV/atom
O2 pressure at TiO2+Ti2O3: 1.49e-23 Torr
The same after the rise of O energy: 1.39e-27 Torr
Oscillators SrTiO3 TiO2 Ti2O3 (meV): 50.000 50.000 45.000
Vibrational shifts at TiO2+Ti2O3 (eV): -0.277 -0.416 0.003
Error of each compound energy: 0.10 eV
Worst resulting errors of mu (eV): 0.500 0.500 0.300
Ti3O5 threshold formation enthalpy: -25.80 eV
Ti3O5 placed below threshold by: 0.20 eV
TiO2+Ti3O5: mu (eV) -5.800 -11.000 -8.400
Ti2O3+Ti3O5: mu (eV) -5.000 -10.000 -9.000
success
```
